# Polarization charge at a coherent AlGaN/GaN interface: test program

```python
# Result under test: fixed polarization charge at a coherent Al(x)Ga(1-x)N / GaN
# interface, metal-face (0001), z pointing from relaxed GaN into the film:
#   sigma = Psp(0) - Psp(x) - 2*eps*(e31 - e33*C13/C33),  eps = (a(0)-a(x))/a(x)
# Psp: spontaneous polarization (C/m^2); e31, e33: piezoelectric constants (C/m^2)
# C13, C33: stiffnesses (GPa); a: basal lattice constant (angstrom)
# eps: basal strain of the film. All constants are interpolated linearly in x.
# Psp, e31, e33 are the Bernardini-Fiorentini-Vanderbilt inputs; a, C13 and C33
# are common rounded literature inputs.
import numpy as np
from scipy.constants import elementary_charge
from scipy.optimize import minimize

GAN = dict(Psp=-0.029, e31=-0.49, e33=0.73, C13=103.0, C33=405.0, a=3.189)
ALN = dict(Psp=-0.081, e31=-0.60, e33=1.46, C13=108.0, C33=373.0, a=3.112)
UNITS = dict(Psp="C/m^2", e31="C/m^2", e33="C/m^2", C13="GPa", C33="GPa",
             a="angstrom")


def alloy(x):
    return {key: (1 - x) * GAN[key] + x * ALN[key] for key in GAN}


def film_state(x, ratio_factor=1.0):
    """Basal strain, normal strain, piezoelectric polarization, charge."""
    m = alloy(x)
    eps = (GAN["a"] - m["a"]) / m["a"]
    ratio = ratio_factor * m["C13"] / m["C33"]
    eps_z = -2 * ratio * eps
    p_piezo = 2 * eps * (m["e31"] - m["e33"] * ratio)
    sigma = GAN["Psp"] - m["Psp"] - p_piezo
    return eps, eps_z, p_piezo, sigma


def per_cm2(charge):
    return charge / elementary_charge / 1e4


x_al = 0.25
film = alloy(x_al)
eps, eps_z, p_piezo, sigma = film_state(x_al)
p_film = film["Psp"] + p_piezo

# Elastic relaxation by direct minimization of the full hexagonal energy.
# C11, C12, C44 and e15 are trial values: the result must not depend on them.
for c11, c12, c44, e15 in [(370., 140., 100., 0.3), (500., 200., 60., -0.4)]:
    stiffness = np.diag([c11, c11, film["C33"], c44, c44, (c11 - c12) / 2])
    stiffness[0, 1] = stiffness[1, 0] = c12
    stiffness[0, 2] = stiffness[2, 0] = film["C13"]
    stiffness[1, 2] = stiffness[2, 1] = film["C13"]

    def strain_vector(free):
        # strain in units of the basal strain, Voigt order
        return np.array([1.0, 1.0, free[0], free[1], free[2], 0.0])

    def energy(free):
        s = strain_vector(free)
        return 0.5 * s @ stiffness @ s / 100.0

    best = strain_vector(minimize(energy, [0.3, 0.2, -0.2]).x)
    assert abs(best[2] - eps_z / eps) < 1e-4
    piezo = np.zeros((3, 6))
    piezo[0, 4] = piezo[1, 3] = e15
    piezo[2, :3] = film["e31"], film["e31"], film["e33"]
    p_vector = eps * piezo @ best
    assert abs(p_vector[2] - p_piezo) < 1e-4 * abs(p_piezo)
    assert np.max(np.abs(p_vector[:2])) < 1e-4 * abs(p_piezo)


def sheet_charges(p_cells):
    """Charges at lower surface, interface and upper surface of a stack of
    cells of unit height, each holding two opposite charged sheets. The charge
    below a plane is averaged over plane positions within one cell."""
    gap = 0.37
    centres = np.arange(len(p_cells)) + 0.5
    positions = np.column_stack([centres - gap / 2, centres + gap / 2]).ravel()
    charges = np.column_stack([-p_cells / gap, p_cells / gap]).ravel()
    cumulative = np.concatenate([[0.0], np.cumsum(charges)])
    n = 200000
    shifts = (np.arange(n) + 0.5) / n - 0.5

    def below(z):
        return cumulative[np.searchsorted(positions, z + shifts)].mean()

    low, high = below(10.0), below(30.0)
    return np.array([low, high - low, cumulative[-1] - high])


abrupt = np.array([GAN["Psp"]] * 20 + [p_film] * 20)
graded = np.concatenate([np.full(15, GAN["Psp"]),
                         np.linspace(GAN["Psp"], p_film, 10),
                         np.full(15, p_film)])
expected = np.array([-GAN["Psp"], sigma, p_film])
for profile in (abrupt, graded):
    counted = sheet_charges(profile)
    assert np.max(np.abs(counted - expected)) < 1e-5
    assert abs(counted.sum()) < 1e-12
sigma_counted = sheet_charges(abrupt)[1]
sigma_reversed = sheet_charges(-abrupt)[1]
assert sigma_counted > 0 and abs(sigma_reversed + sigma) < 1e-5

# Fixed charges at fixed fractional positions: basal strain changes P by -2*eps*P.


def cell_polarization(a, c, charge_times_fraction):
    vectors = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    return charge_times_fraction * c / np.linalg.det(vectors)


a0, c0 = film["a"], 1.6 * film["a"]
strength = film["Psp"] / cell_polarization(a0, c0, 1.0)
p_change = cell_polarization(a0 * (1 + eps), c0 * (1 + eps_z), strength) \
    - film["Psp"]
convention_shift = 2 * eps * abs(film["Psp"])
# 2 percent allows for the terms of second order in the strain
assert abs(p_change - convention_shift) < 0.02 * convention_shift

# Comparisons and precision of the rounded answer
sigma_relaxed = GAN["Psp"] - film["Psp"]
sigma_aln = film_state(1.0)[3]
sigma_endpoint = x_al * sigma_aln
sigma_low = film_state(x_al, 0.9)[3]
sigma_high = film_state(x_al, 1.1)[3]
for value in (sigma, sigma_low, sigma_high, sigma - convention_shift):
    assert round(per_cm2(value) / 1e13, 1) == 1.4
assert sigma_endpoint > sigma > sigma_relaxed > 0

print(f"Al fraction x = {x_al:.2f}")
print("Inputs and interpolated constants: GaN, AlN, alloy")
for key in GAN:
    digits = 5 if key == "a" else 4
    print(f"  {key}: {GAN[key]:g}, {ALN[key]:g}, "
          f"{film[key]:.{digits}f} {UNITS[key]}")
print(f"elementary charge = {elementary_charge:.6e} C")
print(f"C13/C33 of alloy = {film['C13'] / film['C33']:.4f}")
print(f"basal strain eps = {eps:.6f}")
print(f"normal strain eps_z = {eps_z:.6f}")
print(f"e31 - e33*C13/C33 = {p_piezo / (2 * eps):.4f} C/m^2")
print(f"piezoelectric polarization of film = {p_piezo:.5f} C/m^2")
print(f"total polarization of film = {p_film:.5f} C/m^2")
print(f"spontaneous part of sigma = {sigma_relaxed:.5f} C/m^2")
print(f"piezoelectric part of sigma = {-p_piezo:.5f} C/m^2")
print(f"piezoelectric share of sigma = {-100 * p_piezo / sigma:.1f} percent")
print(f"interface charge sigma = {sigma:.5f} C/m^2")
print(f"interface charge sigma/e = {per_cm2(sigma):.3e} cm^-2")
print(f"sigma counted from charged sheets = {sigma_counted:.5f} C/m^2")
print(f"sigma counted, reversed polarity = {sigma_reversed:.5f} C/m^2")
print(f"relaxed film, sigma/e = {per_cm2(sigma_relaxed):.3e} cm^-2")
print(f"coherent AlN on GaN, sigma/e = {per_cm2(sigma_aln):.3e} cm^-2")
print(f"x times the AlN value = {per_cm2(sigma_endpoint):.3e} cm^-2")
print(f"excess of that over sigma/e = "
      f"{100 * (sigma_endpoint / sigma - 1):.1f} percent")
print(f"C13/C33 lowered by 10 percent: {per_cm2(sigma_low):.3e} cm^-2")
print(f"C13/C33 raised by 10 percent: {per_cm2(sigma_high):.3e} cm^-2")
print(f"size of e31 convention shift = {per_cm2(convention_shift):.2e} cm^-2")
print(f"sigma/e if tabulated e31 is proper = "
      f"{per_cm2(sigma - convention_shift):.3e} cm^-2")
print("all assertions hold")
```

Printed output:

```
Al fraction x = 0.25
Inputs and interpolated constants: GaN, AlN, alloy
  Psp: -0.029, -0.081, -0.0420 C/m^2
  e31: -0.49, -0.6, -0.5175 C/m^2
  e33: 0.73, 1.46, 0.9125 C/m^2
  C13: 103, 108, 104.2500 GPa
  C33: 405, 373, 397.0000 GPa
  a: 3.189, 3.112, 3.16975 angstrom
elementary charge = 1.602177e-19 C
C13/C33 of alloy = 0.2626
basal strain eps = 0.006073
normal strain eps_z = -0.003189
e31 - e33*C13/C33 = -0.7571 C/m^2
piezoelectric polarization of film = -0.00920 C/m^2
total polarization of film = -0.05120 C/m^2
spontaneous part of sigma = 0.01300 C/m^2
piezoelectric part of sigma = 0.00920 C/m^2
piezoelectric share of sigma = 41.4 percent
interface charge sigma = 0.02220 C/m^2
interface charge sigma/e = 1.385e+13 cm^-2
sigma counted from charged sheets = 0.02220 C/m^2
sigma counted, reversed polarity = -0.02220 C/m^2
relaxed film, sigma/e = 8.114e+12 cm^-2
coherent AlN on GaN, sigma/e = 6.404e+13 cm^-2
x times the AlN value = 1.601e+13 cm^-2
excess of that over sigma/e = 15.6 percent
C13/C33 lowered by 10 percent: 1.367e+13 cm^-2
C13/C33 raised by 10 percent: 1.404e+13 cm^-2
size of e31 convention shift = 3.18e+11 cm^-2
sigma/e if tabulated e31 is proper = 1.354e+13 cm^-2
all assertions hold
```
